# What a pi shift in quantum oscillations does and does not show: a numerical check

```python
"""Result under test: the phase offset of two-dimensional quantum oscillations.
Area rule: S(E_j)/(2 pi b) = j + 1/2 - lam/(2 pi), b = 1/(magnetic length)^2,
lam = Berry phase + orbital-moment phase + Zeeman phase.
For H = hx sx + hy sy + mass sz with constant mass, Berry + moment = -pi W,
where W is the winding number of (hx, hy), for every gap and contour shape.
This fails with electron-hole asymmetry or a momentum-dependent mass.
A parabolic band gets a pi shift when cos(pi g m/(2 m0 cos(tilt))) < 0.
Model tests are dimensionless; material examples use meV, nm, T and K.
"""
import numpy as np
from scipy import constants as const
from scipy.special import ndtr


def wrap(x):
    return x - np.round(x)


def show(x):
    """Offset modulo one, placed between -0.25 and 0.75."""
    return (x + 0.25) % 1.0 - 0.25


# model = (winding, warping, mass, mass curvature, electron-hole asymmetry)
def bloch(kx, ky, model):
    winding, warp, mass, curve, asym = model
    kplus = kx + 1j * ky
    base = kplus if winding > 0 else np.conj(kplus)
    h = base ** abs(winding) + warp * np.conj(base) ** 2
    k2 = kx ** 2 + ky ** 2
    ham = np.empty(kx.shape + (2, 2), complex)
    ham[..., 0, 0] = mass + (asym + curve) * k2
    ham[..., 1, 1] = -mass + (asym - curve) * k2
    ham[..., 1, 0] = h
    ham[..., 0, 1] = np.conj(h)
    return ham


def contour(model, energy, points=800):
    """Area, Berry phase, moment phase, winding and mean radius of an orbit."""
    phi = 2 * np.pi * np.arange(points) / points
    c, s = np.cos(phi), np.sin(phi)
    low, high = np.zeros(points), np.full(points, 2.2)
    for _ in range(45):
        mid = (low + high) / 2
        inside = np.linalg.eigvalsh(bloch(mid * c, mid * s, model))[:, 1] < energy
        low = np.where(inside, mid, low)
        high = np.where(inside, high, mid)
    k = (low + high) / 2
    kx, ky = k * c, k * s
    ham = bloch(kx, ky, model)
    eps, vec = np.linalg.eigh(ham)
    lower, upper = vec[:, :, 0], vec[:, :, 1]
    links = np.sum(upper.conj() * np.roll(upper, -1, axis=0), axis=1)
    berry = -np.angle(np.prod(links))
    d = 1e-4
    dhx = (bloch(kx + d, ky, model) - bloch(kx - d, ky, model)) / (2 * d)
    dhy = (bloch(kx, ky + d, model) - bloch(kx, ky - d, model)) / (2 * d)

    def element(left, op, right):
        return np.einsum('ni,nij,nj->n', left.conj(), op, right)

    gap = eps[:, 1] - eps[:, 0]
    ax = element(lower, dhx, upper) / gap
    ay = element(lower, dhy, upper) / gap
    orbital_moment = -gap * np.imag(ax.conj() * ay)   # in units of e/hbar
    slope = (element(upper, dhx, upper).real * c
             + element(upper, dhy, upper).real * s)
    moment = 2 * np.pi * np.mean(orbital_moment * k / slope)
    h = ham[:, 1, 0]
    turns = np.sum(np.angle(np.roll(h, -1) / h)) / (2 * np.pi)
    return np.pi * np.mean(k ** 2), berry, moment, turns, np.mean(k)


def landau(model, b, size=120):
    """Conduction Landau levels from ladder-operator matrices."""
    winding, warp, mass, curve, asym = model
    dim = size + 6
    lowering = np.diag(np.sqrt(np.arange(1, dim)), 1)
    base = np.sqrt(2 * b) * (lowering.T if winding > 0 else lowering)
    h = np.linalg.matrix_power(base, abs(winding)) + warp * base.T @ base.T
    n_up = size if winding > 0 else size + abs(winding)
    n_dn = size + winding if winding > 0 else size
    h = h[:n_dn, :n_up]
    k2 = 2 * b * (np.arange(dim) + 0.5)
    up = np.diag(mass + (asym + curve) * k2[:n_up])
    dn = np.diag(-mass + (asym - curve) * k2[:n_dn])
    levels = np.linalg.eigvalsh(np.block([[up, h.T], [h, dn]]))
    return levels[levels > 0]


b = 0.02
exact_test = landau((1, 0.0, 1.0, 0.0, 0.0), b)[:60]
assert np.allclose(exact_test ** 2, 1 + 2 * b * np.arange(1, 61), atol=1e-10)

cases = [
    ("W=1 warped, mass 0.3", (1, 0.15, 0.3, 0.0, 0.0)),
    ("W=1 warped, mass 2", (1, 0.15, 2.0, 0.0, 0.0)),
    ("W=-1 warped, mass 1", (-1, 0.15, 1.0, 0.0, 0.0)),
    ("W=2, mass 1", (2, 0.0, 1.0, 0.0, 0.0)),
    ("W=1, asymmetry 0.3, mass 1", (1, 0.0, 1.0, 0.0, 0.3)),
    ("W=1, curved mass", (1, 0.0, 0.5, 0.3, 0.0)),
]
print("Dimensionless models; offsets in cycles: exact / full phase / Berry only")
for name, model in cases:
    energy = landau(model, b)[24]
    area, berry, moment, turns, radius = contour(model, energy)
    exact = area / (2 * np.pi * b)
    full = 0.5 - (berry + moment) / (2 * np.pi)
    berry_only = 0.5 - berry / (2 * np.pi)
    assert abs(turns - model[0]) < 1e-8
    assert abs(wrap(exact - full)) < 0.01
    assert abs(wrap(exact - berry_only)) > 0.03
    winding_offset = 0.5 + turns / 2
    if model[3] == 0 and model[4] == 0:
        assert abs(wrap(full - winding_offset)) < 1e-3
        expected_berry = -np.pi * turns * (1 - model[2] / energy)
        assert abs(wrap((berry - expected_berry) / (2 * np.pi))) < 1e-3
    else:
        assert abs(wrap(exact - winding_offset)) > 0.05
    if model[4] != 0:
        eh = np.sqrt(model[2] ** 2 + radius ** 2)
        de0, deh = 2 * model[4] * radius, radius / eh
        lam = -np.pi * turns * (1 - model[2] / eh * de0 / (deh + de0))
        assert abs(wrap((berry + moment - lam) / (2 * np.pi))) < 1e-3
        print(f"  asymmetric case total phase/pi = {lam / np.pi:.3f}")
    print(f"  {name}: {show(exact):.3f} / {show(full):.3f} / {show(berry_only):.3f}")

# Material units: energies in meV, lengths in nm, magnetic fields in T.
flux_area = const.hbar / const.e * 1e18
kinetic = const.hbar ** 2 / const.m_e / const.e * 1e21
mu_b = const.value('Bohr magneton') / const.e * 1e3
k_b = const.k / const.e * 1e3


def state_sums(mu, field, levels, weights, kt, width):
    """Thermally averaged density of states and electron density."""
    t = (np.arange(24) + 0.5) / 12 - 1
    thermal = 2 * kt * np.arctanh(t)
    z = (mu[:, None, None] + thermal - levels[:, :, None]) / width
    degeneracy = field / (2 * np.pi * flux_area)
    count = degeneracy * (np.mean(ndtr(z), axis=2) @ weights)
    peak = np.exp(-z ** 2 / 2) / (np.sqrt(2 * np.pi) * width)
    return degeneracy * (np.mean(peak, axis=2) @ weights), count


def fan(field, levels, weights, density, kt, width, mu_max):
    """Offset, frequency and peak count from a fixed-density Landau fan."""
    low, high = np.zeros(field.size), np.full(field.size, mu_max)
    for _ in range(36):
        mid = (low + high) / 2
        count = state_sums(mid, field, levels, weights, kt, width)[1]
        low = np.where(count < density, mid, low)
        high = np.where(count < density, high, mid)
    dos = state_sums((low + high) / 2, field, levels, weights, kt, width)[0]
    x = 1 / field
    i = np.where((dos[1:-1] > dos[:-2]) & (dos[1:-1] >= dos[2:]))[0] + 1
    shift = 0.5 * (dos[i - 1] - dos[i + 1]) / (dos[i - 1] - 2 * dos[i] + dos[i + 1])
    position = x[i] + shift * (x[1] - x[0])
    frequency, intercept = np.polyfit(position, np.arange(i.size), 1)
    return show(-intercept), frequency, i.size


def gan_levels(field, tilt, g_factor, rashba, mass=0.2, size=36):
    """Diagonalize a parabolic band with tilted Zeeman and Rashba terms."""
    n = np.arange(size)
    ham = np.zeros((field.size, 2 * size, 2 * size), complex)
    omega = kinetic * field / (mass * flux_area)
    zeeman = g_factor * mu_b * field / 2
    for spin, sign in ((0, 1), (1, -1)):
        ham[:, spin * size + n, spin * size + n] = (
            omega[:, None] * (n + 0.5) + sign * zeeman[:, None])
    ham[:, n, size + n] = (zeeman * np.tan(tilt))[:, None]
    coupling = 1j * rashba * np.sqrt(2 * field / flux_area)
    ham[:, n[:-1], size + n[1:]] += coupling[:, None] * np.sqrt(n[1:])
    ham[:, size:, :size] = np.conj(np.swapaxes(ham[:, :size, size:], 1, 2))
    return np.linalg.eigvalsh(ham)[:, :60]


mass, g_factor, density = 0.2, 2.0, 0.02
width, temperature, rashba = 0.6, 1.5, 0.6
tilt = np.deg2rad(75.0)
kt = k_b * temperature
fermi = density * np.pi * kinetic / mass
frequency = density * np.pi * flux_area
ones = np.ones(60)

# Ratio of fundamental amplitudes tests the spin factor, including its sign.
x_test = np.linspace(6, 14, 320, endpoint=False) / frequency


def fundamental(g, angle):
    field = 1 / x_test
    levels = gan_levels(field, angle, g, 0.0)
    dos = state_sums(np.full(field.size, fermi), field, levels, ones, kt, 0.9)[0]
    return np.mean(dos * np.cos(2 * np.pi * frequency * x_test))


reference = fundamental(0.0, 0.0)
spin_factors = []
for angle in (0.0, tilt):
    measured = fundamental(g_factor, angle) / reference
    formula = np.cos(np.pi * g_factor * mass / (2 * np.cos(angle)))
    assert abs(measured - formula) < 0.02
    spin_factors.append((measured, formula))

field = 1 / np.linspace(1 / 6.5, 1 / 3.0, 320)
gan_results = []
for angle, alpha in ((0.0, 0.0), (tilt, 0.0), (0.0, rashba), (tilt, rashba)):
    levels = gan_levels(field, angle, g_factor, alpha)
    result = fan(field, levels, ones, density, kt, width, 2 * fermi)
    expected = 0.5 if angle == 0 else 0.0
    assert result[2] >= 6
    assert abs(wrap(result[0] - expected)) < (0.06 if alpha == 0 else 0.1)
    assert abs(result[1] / frequency - 1) < 0.02
    gan_results.append(result)

k_f = np.sqrt(2 * np.pi * density)
b_total = field.max() / np.cos(tilt)
b_plane = field.max() * np.tan(tilt)
z12, subband_gap = 2.0, 50.0
mass_rise = 2 * kinetic / mass * (z12 * b_plane / flux_area) ** 2 / subband_gap
ratio = g_factor * mass / (2 * np.cos(tilt))
assert np.cos(np.pi * ratio * (1 + mass_rise / 2)) < 0
print("GaN electron gas, rough typical parameters")
print(f"  mass = {mass:.2f} m0, g = {g_factor:.1f}, density = {density * 1e14:.2e} cm^-2")
print(f"  temperature = {temperature:.1f} K, Gaussian level width = {width:.2f} meV")
print(f"  Fermi energy = {fermi:.2f} meV, frequency = {frequency:.2f} T")
print(f"  perpendicular field = {field.min():.1f} to {field.max():.1f} T")
print(f"  tilt = {np.rad2deg(tilt):.1f} deg, largest total field = {b_total:.1f} T")
print(f"  cyclotron energy at 5 T = {kinetic * 5 / mass / flux_area:.3f} meV")
for label, pair in zip(("untilted", "tilted"), spin_factors):
    print(f"  {label} spin factor: level sum {pair[0]:.3f}, formula {pair[1]:.3f}")
labels = ("untilted", "tilted", "untilted + Rashba", "tilted + Rashba")
for label, result in zip(labels, gan_results):
    print(f"  {label}: offset = {result[0]:.3f} cycles, F = {result[1]:.2f} T")
print(f"  Rashba coefficient = {rashba:.2f} meV nm")
print(f"  zero-field Rashba splitting = {2 * rashba * k_f:.3f} meV")
print(f"  Zeeman splitting at largest field = {g_factor * mu_b * b_total:.3f} meV")
print(f"  subband dipole = {z12:.1f} nm, subband spacing = {subband_gap:.1f} meV")
print(f"  in-plane-field rise of one mass component = {100 * mass_rise:.1f} %")
for g in (2.0, 3.0):
    print(f"  critical tilt for g={g:.1f}: {np.rad2deg(np.arccos(g * mass)):.1f} deg")

half_gap, fermi_g, velocity = 25.0, 40.0, 1e6
width_g, temperature_g = 0.35, 0.5
hv = const.hbar * velocity / const.e * 1e12
k_g = np.sqrt(fermi_g ** 2 - half_gap ** 2) / hv
density_g = k_g ** 2 / np.pi
frequency_g = k_g ** 2 * flux_area / 2
field_g = 1 / np.linspace(1 / 0.15, 1 / 0.06, 320)
index = np.arange(46)
orbital = np.sqrt(half_gap ** 2 + 2 * index * hv ** 2 * field_g[:, None] / flux_area)
spin_shift = mu_b * field_g[:, None]     # half splitting for g = 2
levels_g = np.concatenate((orbital - spin_shift, orbital + spin_shift), axis=1)
valley_weight = np.where(index == 0, 1.0, 2.0)
weights_g = np.concatenate((valley_weight, valley_weight))
result_g = fan(field_g, levels_g, weights_g, density_g, k_b * temperature_g,
               width_g, 2 * fermi_g)
assert result_g[2] >= 6
assert abs(wrap(result_g[0])) < 0.06
assert abs(result_g[1] / frequency_g - 1) < 0.02

print("Gapped graphene, rough regime of graphene aligned on boron nitride")
print(f"  gap = {2 * half_gap:.1f} meV, Fermi energy from midgap = {fermi_g:.1f} meV")
print(f"  velocity = {velocity:.2e} m/s, density = {density_g * 1e14:.3e} cm^-2")
print(f"  temperature = {temperature_g:.1f} K, level width = {width_g:.2f} meV")
print(f"  field = {field_g.min():.2f} to {field_g.max():.2f} T")
for valley in (1, -1):
    _, berry, moment, _, _ = contour(
        (valley, 0.0, half_gap / fermi_g, 0.0, 0.0), 1.0)
    assert abs(wrap((berry + moment + np.pi * valley) / (2 * np.pi))) < 1e-3
    assert np.cos(berry) > 0 and np.cos(berry + moment) < -0.999
    print(f"  W={valley:+d}: Berry/pi = {berry / np.pi:.3f}, moment/pi = {moment / np.pi:.3f}")
print(f"  amplitude factor from Berry phase alone = {np.cos(berry):.3f}")
print(f"  amplitude factor with orbital moment = {np.cos(berry + moment):.3f}")
print(f"  fan offset = {result_g[0]:.3f} cycles, fitted F = {result_g[1]:.3f} T")
print(f"  frequency from Fermi area = {frequency_g:.3f} T")
cyclotron_mass = fermi_g * kinetic / hv ** 2
print(f"  cyclotron mass = {cyclotron_mass:.5f} m0")
print(f"  spin factor for g=2 = {np.cos(np.pi * cyclotron_mass):.5f}")
hopping, bond = 300.0, 0.142
asym = 9 / 4 * hopping * bond ** 2
de0, deh = 2 * asym * k_g, hv ** 2 * k_g / fermi_g
asym_phase = np.pi * half_gap / fermi_g * de0 / (deh + de0)
density_width = 2 * fermi_g * width_g / (np.pi * hv ** 2) * 1e14
print(f"  rough second-neighbour hopping = {hopping:.0f} meV, bond = {bond:.3f} nm")
print(f"  asymmetry phase size = {asym_phase:.5f} rad")
print(f"  density spread matching level width = {density_width:.2e} cm^-2")
print("all assertions hold")
```

Running it gives:

```
Dimensionless models; offsets in cycles: exact / full phase / Berry only
  W=1 warped, mass 0.3: -0.000 / -0.000 / -0.147
  W=1 warped, mass 2: -0.000 / -0.000 / 0.551
  W=-1 warped, mass 1: -0.000 / 0.000 / 0.361
  W=2, mass 1: 0.495 / 0.500 / -0.200
  asymmetric case total phase/pi = -0.675
  W=1, asymmetry 0.3, mass 1: -0.162 / -0.162 / 0.646
  W=1, curved mass: 0.741 / 0.741 / 0.687
GaN electron gas, rough typical parameters
  mass = 0.20 m0, g = 2.0, density = 2.00e+12 cm^-2
  temperature = 1.5 K, Gaussian level width = 0.60 meV
  Fermi energy = 23.94 meV, frequency = 41.36 T
  perpendicular field = 3.0 to 6.5 T
  tilt = 75.0 deg, largest total field = 25.1 T
  cyclotron energy at 5 T = 2.894 meV
  untilted spin factor: level sum 0.810, formula 0.809
  tilted spin factor: level sum -0.757, formula -0.756
  untilted: offset = 0.478 cycles, F = 41.32 T
  tilted: offset = -0.020 cycles, F = 41.33 T
  untilted + Rashba: offset = 0.478 cycles, F = 41.32 T
  tilted + Rashba: offset = -0.021 cycles, F = 41.33 T
  Rashba coefficient = 0.60 meV nm
  zero-field Rashba splitting = 0.425 meV
  Zeeman splitting at largest field = 2.907 meV
  subband dipole = 2.0 nm, subband spacing = 50.0 meV
  in-plane-field rise of one mass component = 8.3 %
  critical tilt for g=2.0: 66.4 deg
  critical tilt for g=3.0: 53.1 deg
Gapped graphene, rough regime of graphene aligned on boron nitride
  gap = 50.0 meV, Fermi energy from midgap = 40.0 meV
  velocity = 1.00e+06 m/s, density = 7.163e+10 cm^-2
  temperature = 0.5 K, level width = 0.35 meV
  field = 0.06 to 0.15 T
  W=+1: Berry/pi = -0.375, moment/pi = -0.625
  W=-1: Berry/pi = 0.375, moment/pi = 0.625
  amplitude factor from Berry phase alone = 0.383
  amplitude factor with orbital moment = -1.000
  fan offset = -0.044 cycles, fitted F = 0.738 T
  frequency from Fermi area = 0.741 T
  cyclotron mass = 0.00704 m0
  spin factor for g=2 = 0.99976
  rough second-neighbour hopping = 300 meV, bond = 0.142 nm
  asymmetry phase size = 0.00492 rad
  density spread matching level width = 2.06e+09 cm^-2
all assertions hold
```
